**Heating of Verlet dynamics by force noise**

The program tests the mean heating rate \(R=\sigma^2h/(2m)\) for a degree of freedom of mass \(m\), time step \(h\) and uncorrelated force error of variance \(\sigma^2\). For free and harmonic motion it obtains exact noise averages by summing the responses of the integrator to separate force pulses; the ratio to \(R\) is 1 to nine printed decimals. It also asserts the equal division of an oscillator's heat, the finite-step correction to the ordinary energy, the halved rate for separate half-kick errors and the heating factor for noise with memory. Sampled trajectories of an anharmonic chain with unequal masses give a mean energy gain, relative to noise-free runs from the same starting points, of 0.009389 ± 0.000049, against a predicted 0.009363. In a thermal harmonic ensemble the energy change over the run has a variance of 0.4340, against 0.4299 from the approximate formula. In the worked example, a drift of 1 µeV per atom per ps corresponds to a force threshold of 0.448 meV/Å per Cartesian component, and a simulation in SI units recovers that drift. This threshold holds only for zero-mean force errors that are fresh at every step and independent of the preceding motion; SCF errors that follow the motion can cause a much larger drift.

## Check in Python

```python
"""
Result under test: velocity Verlet with a zero-mean force error of variance
sigma^2, fresh at every step and shared by the two adjacent half-kicks, heats
a degree of freedom of mass m at the mean rate R = sigma^2 h / (2 m).
h: time step; k: spring constant; theta: phase advance of an oscillator per
step; rho: correlation of errors at successive steps; D: drift per atom.
Harmonic averages are exact sums over responses to separate force pulses.
The invariant energy is the quadratic form conserved by noise-free Verlet.
"""
import numpy as np
from scipy import constants as const


def run_oscillator(opening, closing, h, m, k, x0=0.0, p0=0.0):
    """Columns are trajectories; rows are force errors in the half-kicks."""
    steps, columns = opening.shape
    x = np.zeros(columns) + x0
    p = np.zeros(columns) + p0
    xs, ps = [x.copy()], [p.copy()]
    for n in range(steps):
        p = p + 0.5 * h * (-k * x + opening[n])
        x = x + h * p / m
        p = p + 0.5 * h * (-k * x + closing[n])
        xs.append(x.copy())
        ps.append(p.copy())
    return np.array(xs), np.array(ps)


def invariant_energy(x, p, h, m, k):
    return p**2 / (2*m) + 0.5*k*(1 - k*h*h/(4*m))*x**2


def spring(theta, h, m):
    return m * (2*np.sin(theta/2)/h)**2


def memory_factor(rho, theta):
    return (1-rho**2)/(1-2*rho*np.cos(theta)+rho**2)


# Exact noise averages for free and harmonic motion, dimensionless units
steps, h, m, sigma = 400, 0.6, 1.7, 0.3
rate = sigma**2*h/(2*m)
pulses = sigma*np.eye(steps+1)
rate_ratios = []
for theta in (0.0, 2*np.pi/200, 2*np.pi/20, 1.5):
    k = spring(theta, h, m)
    x, p = run_oscillator(pulses[:-1], pulses[1:], h, m, k)
    energy = invariant_energy(x, p, h, m, k).sum(axis=1)
    assert np.isclose(energy[-1], (steps-0.5)*h*rate, rtol=1e-9)
    rate_ratios.append((energy[-1]-energy[100])/((steps-100)*h*rate))
    assert abs(rate_ratios[-1]-1) < 1e-9

# Energy partition and ordinary energy, over a whole number of periods
theta = 2*np.pi/20
k = spring(theta, h, m)
x, p = run_oscillator(pulses[:-1], pulses[1:], h, m, k)
kinetic = (p**2/(2*m)).sum(axis=1)
ordinary = kinetic + (0.5*k*x**2).sum(axis=1)
duration = (steps-100)*h
kinetic_ratio = (kinetic[-1]-kinetic[100])/(duration*rate)
ordinary_ratio = (ordinary[-1]-ordinary[100])/(duration*rate)
q = k*h*h/m
assert abs(kinetic_ratio-0.5) < 1e-9
assert abs(ordinary_ratio-(1+(q/8)/(1-q/4))) < 1e-9

# A separate error in every half-kick
separate = sigma*np.eye(2*steps)
x, p = run_oscillator(separate[0::2], separate[1::2], h, m, k)
energy = invariant_energy(x, p, h, m, k).sum(axis=1)
separate_ratio = energy[-1]/(steps*h*rate)
assert abs(separate_ratio-0.5) < 1e-9

# Noise with memory: columns of a covariance factor replace single pulses
index = np.arange(steps+1)
memory_results = []
for rho, period in ((0.9, 20), (0.9, 200), (-0.5, 20)):
    theta_mode = 2*np.pi/period
    k_mode = spring(theta_mode, h, m)
    covariance = sigma**2*rho**np.abs(index[:, None]-index[None, :])
    factor = np.linalg.cholesky(covariance)
    x, p = run_oscillator(factor[:-1], factor[1:], h, m, k_mode)
    energy = invariant_energy(x, p, h, m, k_mode).sum(axis=1)
    measured = (energy[-1]-energy[250])/((steps-250)*h*rate)
    assert np.isclose(measured, memory_factor(rho, theta_mode), rtol=1e-6)
    memory_results.append((rho, period, measured))

# Anharmonic chain, unequal masses, errors correlated between components.
# Paired opposite noises and a noise-free copy reduce the sampling error.
rng = np.random.default_rng(71)
masses = np.array([1.0, 2.0, 4.0, 8.0])
pairs, chain_steps, chain_h, chain_sigma = 12000, 400, 0.05, 0.1
signs = np.array([0.0, 1.0, -1.0])[:, None, None]


def stretches(x):
    d = np.empty(x.shape[:-1]+(x.shape[-1]+1,))
    d[..., 0] = x[..., 0]
    d[..., 1:-1] = x[..., 1:]-x[..., :-1]
    d[..., -1] = -x[..., -1]
    return d


def chain_force(x):
    d = stretches(x)
    tension = d + 0.25*d*d*d
    return tension[..., 1:]-tension[..., :-1]


def chain_energy(x, p):
    d2 = stretches(x)**2
    return (p**2/(2*masses)).sum(-1)+(d2/2+d2*d2/16).sum(-1)


def chain_noise():
    own = rng.normal(size=(pairs, 4))
    common = rng.normal(size=(pairs, 1))
    return signs*chain_sigma*np.sqrt(0.5)*(own+common)


x = np.repeat(0.4*rng.normal(size=(1, pairs, 4)), 3, axis=0)
p = np.repeat(np.sqrt(0.3*masses)*rng.normal(size=(1, pairs, 4)), 3, axis=0)
initial_energy = chain_energy(x, p)
force = chain_force(x)+chain_noise()
for n in range(chain_steps):
    p = p+0.5*chain_h*force
    x = x+chain_h*p/masses
    force = chain_force(x)+chain_noise()
    p = p+0.5*chain_h*force
change = chain_energy(x, p)-initial_energy
gain = 0.5*(change[1]+change[2])-change[0]
chain_gain = gain.mean()
chain_error = gain.std(ddof=1)/np.sqrt(pairs)
chain_prediction = ((chain_steps-0.5)*chain_h**2*chain_sigma**2/2
                    * np.sum(1/masses))
assert chain_error < 0.05*chain_prediction
# four standard errors plus one percent for finite-step corrections
assert abs(chain_gain-chain_prediction) < 4*chain_error+0.01*chain_prediction

# Random spread of the energy change in a thermal harmonic ensemble
samples, thermal, small_sigma = 60000, 1.0, 0.1
k_unit = 1.0
h_unit = 2*np.sin(theta/2)
x = rng.normal(size=samples)*np.sqrt(thermal/(k_unit*(1-h_unit**2/4)))
p = rng.normal(size=samples)*np.sqrt(thermal)
start = invariant_energy(x, p, h_unit, 1.0, k_unit)
error = small_sigma*rng.normal(size=samples)
for n in range(steps):
    p = p+0.5*h_unit*(-k_unit*x+error)
    x = x+h_unit*p
    error = small_sigma*rng.normal(size=samples)
    p = p+0.5*h_unit*(-k_unit*x+error)
spread_measured = np.var(invariant_energy(x, p, h_unit, 1.0, k_unit)-start)
heat = small_sigma**2*h_unit/2*steps*h_unit
spread_formula = 2*thermal*heat+heat**2
# six percent covers several standard errors of a sampled variance
assert abs(spread_measured/spread_formula-1) < 0.06

# Worked example in eV, angstrom and fs
e = const.elementary_charge
u_internal = const.atomic_mass*(const.angstrom/const.femto)**2/e
light_u, heavy_u, atoms, temperature = 1.0, 16.0, 192, 300.0
step_fs, drift_ps = 0.5, 1e-6
mean_inverse_u = (2/light_u+1/heavy_u)/3
mean_inverse = mean_inverse_u/u_internal
sigma_max = np.sqrt(2*(drift_ps/1000)/(3*step_fs*mean_inverse))
force_si = sigma_max*e/const.angstrom
sigma_au = force_si/const.physical_constants['atomic unit of force'][0]
light_share = (2/light_u)/(2/light_u+1/heavy_u)
kb = const.Boltzmann/e
kelvin_ns = drift_ps*1000/(3*kb)
total_rate = atoms*drift_ps
emergence_ps = 2*kb*temperature/total_rate
run_ps = 10.0
run_mean = total_rate*run_ps
run_spread = np.sqrt(2*kb*temperature*run_mean)

# Simulate the threshold in SI units and recover the tolerated drift
heating_si = []
for mass_u in (light_u, heavy_u):
    mass = mass_u*const.atomic_mass
    h_si = step_fs*const.femto
    k_si = spring(theta, h_si, mass)
    kicks = force_si*np.eye(steps+1)
    x, p = run_oscillator(kicks[:-1], kicks[1:], h_si, mass, k_si)
    energy = invariant_energy(x, p, h_si, mass, k_si).sum(axis=1)
    heating_si.append((energy[-1]-energy[100])/((steps-100)*h_si))
drift_simulated = 3*(2*heating_si[0]+heating_si[1])/3/e*const.pico
share_simulated = 2*heating_si[0]/(2*heating_si[0]+heating_si[1])
assert np.isclose(drift_simulated, drift_ps, rtol=1e-8)
assert np.isclose(share_simulated, light_share, rtol=1e-8)

print("TESTS (dimensionless model units)")
print(f"steps per exact-average run: {steps}")
for label, ratio in zip(("free", "200-step period", "20-step period",
                         "theta=1.5"), rate_ratios):
    print(f"heating / R, {label}: {ratio:.9f}")
print(f"kinetic share of heating, 20-step period: {kinetic_ratio:.6f}")
print(f"ordinary-energy slope / R, same mode: {ordinary_ratio:.6f}")
print(f"omega*h of that mode: {np.sqrt(q):.6f}")
print(f"separate half-kick errors, heating / R: {separate_ratio:.6f}")
print(f"chain: sampled energy gain: {chain_gain:.6f}")
print(f"chain: standard error: {chain_error:.6f}")
print(f"chain: predicted energy gain: {chain_prediction:.6f}")
print(f"thermal ensemble: sampled variance: {spread_measured:.4f}")
print(f"thermal ensemble: predicted variance: {spread_formula:.4f}")
print("WORKED EXAMPLE")
print(f"light mass, heavy mass: {light_u:.0f}, {heavy_u:.0f} u")
print(f"atoms: {atoms}; temperature: {temperature:.0f} K")
print(f"time step: {step_fs:.1f} fs")
print(f"tolerated drift: {drift_ps*1e6:.3f} microeV/atom/ps")
print(f"1 u: {u_internal:.4f} eV fs^2/angstrom^2")
print(f"mean inverse mass: {mean_inverse_u:.4f} 1/u")
print(f"force threshold: {sigma_max*1000:.4f} meV/angstrom")
print(f"force threshold: {sigma_au:.3e} hartree/bohr")
print(f"drift recovered in SI run: {drift_simulated*1e6:.6f} microeV/atom/ps")
print(f"light-atom share of heating: {100*light_share:.2f} percent")
print(f"harmonic temperature drift: {kelvin_ns:.3f} K/ns")
print(f"whole-system heating: {total_rate*1000:.4f} meV/ps")
print(f"k_B T: {kb*temperature*1000:.3f} meV")
print(f"mean drift equals random spread at: {emergence_ps:.1f} ps")
print(f"after {run_ps:.0f} ps, mean drift: {run_mean*1000:.3f} meV")
print(f"after {run_ps:.0f} ps, random spread: {run_spread*1000:.3f} meV")
for trial_mev in (0.1, 1.0, 10.0):
    trial = 1.5*step_fs*mean_inverse*(trial_mev/1000)**2*1000
    print(f"force error {trial_mev:.1f} meV/angstrom: drift "
          f"{trial*1e6:.4f} microeV/atom/ps")
for rho, period, factor in memory_results:
    print(f"rho={rho:.1f}, period {period} steps: heating factor "
          f"{factor:.4f}, threshold {sigma_max*1000/np.sqrt(factor):.4f} "
          "meV/angstrom")
print("PASS")
```

Output:

```
TESTS (dimensionless model units)
steps per exact-average run: 400
heating / R, free: 1.000000000
heating / R, 200-step period: 1.000000000
heating / R, 20-step period: 1.000000000
heating / R, theta=1.5: 1.000000000
kinetic share of heating, 20-step period: 0.500000
ordinary-energy slope / R, same mode: 1.012543
omega*h of that mode: 0.312869
separate half-kick errors, heating / R: 0.500000
chain: sampled energy gain: 0.009389
chain: standard error: 0.000049
chain: predicted energy gain: 0.009363
thermal ensemble: sampled variance: 0.4340
thermal ensemble: predicted variance: 0.4299
WORKED EXAMPLE
light mass, heavy mass: 1, 16 u
atoms: 192; temperature: 300 K
time step: 0.5 fs
tolerated drift: 1.000 microeV/atom/ps
1 u: 103.6427 eV fs^2/angstrom^2
mean inverse mass: 0.6875 1/u
force threshold: 0.4483 meV/angstrom
force threshold: 8.719e-06 hartree/bohr
drift recovered in SI run: 1.000000 microeV/atom/ps
light-atom share of heating: 96.97 percent
harmonic temperature drift: 3.868 K/ns
whole-system heating: 0.1920 meV/ps
k_B T: 25.852 meV
mean drift equals random spread at: 269.3 ps
after 10 ps, mean drift: 1.920 meV
after 10 ps, random spread: 9.964 meV
force error 0.1 meV/angstrom: drift 0.0498 microeV/atom/ps
force error 1.0 meV/angstrom: drift 4.9750 microeV/atom/ps
force error 10.0 meV/angstrom: drift 497.5025 microeV/atom/ps
rho=0.9, period 20 steps: heating factor 1.9368, threshold 0.3221 meV/angstrom
rho=0.9, period 200 steps: heating factor 17.4501, threshold 0.1073 meV/angstrom
rho=-0.5, period 20 steps: heating factor 0.3407, threshold 0.7680 meV/angstrom
PASS
```
